Dear colleague,

Suppose that the sound waves in an amorphous gate oxide reach the Ioffe--Regel limit near 2.0 THz, and that you change one property of the oxide. Does the limit move up or down, and by how much? What happens to the linewidth at a fixed frequency of 1.5 THz? I put five changes to you:
\begin{enumerate}
\item[A.] The stiffness is multiplied everywhere by 1.21.
\item[B.] The correlation volume of the disorder is doubled.
\item[C.] The relative disorder is raised from 0.75 to 0.8.
\item[D.] The relative disorder is halved instead.
\item[E.] The correlation volume is doubled, and the stiffness is then adjusted until the limit is back at its old frequency. Which factor does the stiffness need?
\end{enumerate}
Whatever a change does not mention stays fixed.

\subsection*{The model and its damping law}

I treat a model oxide as an unbounded, isotropic medium with static disorder and no absorption. A scalar displacement $u$ obeys
\begin{equation}
K\nabla^2u+\omega^2\rho_0\,[1+\varepsilon(\mathbf r)]\,u=0,
\qquad v^2=\frac{K}{\rho_0},\qquad k=\frac{\omega}{v}.
\label{wave}
\end{equation}
The stiffness $K$ is uniform, and the local inertia fluctuates about its mean $\rho_0$. Thus $\varepsilon$ is the relative fluctuation of the squared slowness, with mean zero and variance $s^2$. Its spectrum and correlation volume are
\begin{equation}
S(q)=\int\langle\varepsilon(\mathbf r)\varepsilon(0)\rangle
e^{-i\mathbf q\cdot\mathbf r}\,d^3r,
\qquad V_c=\frac{S(0)}{s^2}.
\label{spectrum}
\end{equation}

In Born approximation the incident plane wave drives the source $k^2\varepsilon u$. The outgoing Green function $e^{ikr}/(4\pi r)$ turns this source into a scattered wave. Its mean intensity gives, per unit volume of oxide, the differential cross-section $k^4S(q)/(16\pi^2)$, where $q=2k\sin(\theta/2)$ for scattering angle $\theta$. Since $q\,dq=k^2\sin\theta\,d\theta$, the sum over angles is
\begin{equation}
\frac1l=\frac{k^2}{8\pi}\int_0^{2k}S(q)\,q\,dq .
\label{born}
\end{equation}
Here $l$ is the mean free path of the intensity, which decays as $e^{-x/l}$.

For the spectrum I assume a constant value $S(q)=s^2V_c$ up to a cut-off $Q$, and zero above it. The variance is the integral of $S$ over $d^3q/(2\pi)^3$. It therefore fixes the cut-off:
\begin{equation}
s^2=\frac{s^2V_cQ^3}{6\pi^2}
\quad\Longrightarrow\quad Q^3=\frac{6\pi^2}{V_c}.
\label{cutoff}
\end{equation}
As long as $2k\le Q$, every scattering angle meets the constant part of the spectrum, and Eq.~(\ref{born}) becomes the Rayleigh law
\begin{equation}
\frac1l=\frac{s^2V_c\,\omega^4}{4\pi v^4}.
\label{rayleigh}
\end{equation}

The energy of the wave decays at the rate $\Gamma=v/l$, and $\Gamma$ is also the full width at half maximum of its power spectrum in angular frequency. I place the Ioffe--Regel limit at $\pi\Gamma=\omega$, which means $l=\pi v/\omega=\lambda/2$. With Eq.~(\ref{rayleigh}) this gives
\begin{equation}
\omega_{\mathrm{IR}}^3=\frac{4v^3}{s^2V_c},
\qquad
\frac{\pi\Gamma}{\omega}=\left(\frac{\omega}{\omega_{\mathrm{IR}}}\right)^3 .
\label{ir}
\end{equation}
The limit defined in this way is the frequency at which the Born rate meets the criterion.

Equation~(\ref{ir}) requires $2k_{\mathrm{IR}}\le Q$, where $k_{\mathrm{IR}}=\omega_{\mathrm{IR}}/v$. Combined with Eq.~(\ref{cutoff}), this is a condition on the disorder alone:
\begin{equation}
\left(\frac{2k_{\mathrm{IR}}}{Q}\right)^3=\frac{16}{3\pi^2s^2}\le1
\quad\Longleftrightarrow\quad s\ge\frac{4}{\pi\sqrt3}.
\label{range}
\end{equation}
The bound is $s=$ 0.735. Please keep it in mind for change D.

\subsection*{Reasoning before calculating}

\textbf{A, stiffer oxide.} At a given frequency a stiffer medium carries a longer wave. The disorder keeps its size, so it becomes smaller on the scale of the wavelength, and the damping falls. The limit moves up. Its wavelength is set by $s$ and $V_c$, which have not changed, so its frequency rises in proportion to $v$, and hence to the square root of the stiffness.

\textbf{B, larger correlation volume.} Picture independent patches that are small compared with the wavelength. The amplitude scattered by one patch grows with its volume, and the intensity with the volume squared, while the number of patches per unit volume falls inversely. Doubling the patch volume therefore doubles the damping at fixed frequency. The limit moves down, but by less than a factor of two: $\pi\Gamma/\omega$ varies as the cube of the frequency, so a factor of $2^{-1/3}$ suffices.

\textbf{C, stronger disorder.} The scattered intensity grows as $s^2$. The linewidth rises by the square of the change in $s$, and the limit moves down by its power $2/3$.

\textbf{D, weaker disorder.} At 1.5 THz the linewidth falls to a quarter. The limit must move up, and Eq.~(\ref{ir}) would suggest a factor of $2^{2/3}$. But half of 0.75 lies below the bound in Eq.~(\ref{range}). The new limit therefore lies where $2k>Q$. There the wave can no longer use the large scattering angles, because the disorder has no Fourier components to serve them. The damping grows more slowly with frequency, and the wave has to go further up before it meets the criterion. The sign of the simple prediction survives; its size is too small.

\textbf{E, compensation.} The linear size of the disorder grows by $2^{1/3}$. If the wavelength at each frequency grows by the same factor, the wave meets the old problem on a larger scale. The velocity must rise by $2^{1/3}$ and the stiffness by $2^{2/3}$. The linewidth at 1.5 THz should then return to its old value too.

\subsection*{Calculation}

The reference model has the assumed values $v=$ 4000 m/s, $s=$ 0.75 and $V_c=$ 0.23 nm$^3$. Equation~(\ref{ir}) puts the limit at $\omega_{\mathrm{IR}}/2\pi=$ 2.00 THz. The range condition is met, with $2k_{\mathrm{IR}}=$ 6.28 nm$^{-1}$ against $Q=$ 6.36 nm$^{-1}$. At the fixed frequency of 1.5 THz the mean free path is 3.15 nm and the linewidth is $\Gamma/2\pi=$ 0.202 THz.

For small changes inside the range of Eq.~(\ref{range}), the logarithm of Eq.~(\ref{ir}) gives
\begin{equation}
\frac{d\omega_{\mathrm{IR}}}{\omega_{\mathrm{IR}}}
=\frac{dv}{v}-\frac13\frac{dV_c}{V_c}-\frac23\frac{ds}{s}.
\label{response}
\end{equation}
The changes here are finite, so I use the full power laws. For A, B and C they read
\begin{equation}
\frac{\omega_{\mathrm{IR}}'}{\omega_{\mathrm{IR}}}
=\frac{v'}{v}\left(\frac{V_c}{V_c'}\right)^{1/3}
\left(\frac{s}{s'}\right)^{2/3},
\qquad
\frac{\Gamma'}{\Gamma}
=\left(\frac{v}{v'}\right)^3\frac{V_c'}{V_c}
\left(\frac{s'}{s}\right)^2 ,
\label{ratios}
\end{equation}
with primes for the changed oxide and both linewidths taken at the same frequency.

In A the velocity grows by the factor 1.10, and so does the limit. In B the limit falls by 20.6 percent. In C the disorder rises by 6.67 percent, and the limit falls by 4.21 percent.

D needs the other branch of Eq.~(\ref{born}). For $2k>Q$ the integral stops at $Q$, so that
\begin{equation}
\frac1l=\frac{s^2V_cQ^2k^2}{16\pi},
\qquad
\frac{\pi\Gamma}{\omega}=\frac{\pi}{kl}=\frac{s^2V_cQ^2k}{16}.
\label{high}
\end{equation}
The ratio $\pi\Gamma/\omega$ now grows linearly with $k$ instead of as its cube. At the edge $k=Q/2$ both branches give $3\pi^2s^2/16$, which is 0.260 for the halved disorder. The criterion asks for 1, so $k$ has to rise from the edge by the inverse of this number:
\begin{equation}
\omega_{\mathrm{IR}}'=\frac{vQ}{2}\,\frac{16}{3\pi^2s'^2}
=\frac{8vQ}{3\pi^2s'^2}.
\label{weak}
\end{equation}
The limit moves to 7.78 THz. Equation~(\ref{ir}), used outside its range, would have given 3.17 THz, which is less than half of that. The linewidth at 1.5 THz still follows the Rayleigh law, because there $2k$ is smaller than $Q$.

In E the required stiffness factor is $2^{2/3}=$ 1.59. Equation~(\ref{ratios}) then returns 1 for both ratios.

The table collects the predictions. The linewidths are $\Gamma/2\pi$ at 1.5 THz, and each factor compares the changed oxide with the reference.

\begin{center}
\begin{tabular}{lcccc}
\hline
Oxide & limit (THz) & factor & linewidth (THz) & factor\\
\hline
Reference & 2.00 & 1 & 0.202 & 1\\
A, stiffer & 2.20 & 1.10 & 0.152 & 0.751\\
B, larger $V_c$ & 1.59 & 0.794 & 0.404 & 2.00\\
C, stronger disorder & 1.91 & 0.958 & 0.230 & 1.14\\
D, weaker disorder & 7.78 & 3.89 & 0.0505 & 0.250\\
E, compensated & 2.00 & 1.00 & 0.202 & 1.00\\
\hline
\end{tabular}
\end{center}

Two consequences matter for your choice of measurement. First, within the Rayleigh range the linewidth at fixed frequency responds as the inverse cube of the shift of the limit, by Eq.~(\ref{ir}). In this model a given change therefore shows up more strongly in the linewidth than in the position of the limit. Second, E shows that these two quantities cannot separate a larger correlation volume from a lower velocity: in the Rayleigh range both depend on the single combination $s^2V_c/v^3$. An independent measurement of $v$ leaves the product $s^2V_c$. To split that product within this model, you need data at $2k>Q$, where Eq.~(\ref{high}) brings in $Q$ and, through Eq.~(\ref{cutoff}), $V_c$ by itself.